# Why is the s-band 16t wide in Cu2O but 9t in delafossite?

**Question**

I am stuck on an exercise about p-type copper oxides. It says that the copper sites of Cu$_2$O form an fcc lattice, puts one s-like orbital on each site with nearest-neighbour hopping $t$, and asks me to obtain a bandwidth of $16t$. Then I must compare it with $9t$ for the flat copper layer of a delafossite such as CuAlO$_2$.

My attempt was to copy the one-dimensional chain. There each site has 2 neighbours, the band runs from $-2t$ to $+2t$, and the width is $4t$, twice the number of neighbours. An fcc site has 12 neighbours and a site in the triangular layer has 6, so I get $24t$ and $12t$. Where does this go wrong? Also, the oxygen atoms never enter. Is that allowed, and does the comparison say anything about the real materials?

**Answer**

Your upper band edge is right and your lower one is wrong. On the chain the sign of the wave can alternate from site to site, so every bond can be made fully out of phase. On a lattice containing triangles this is impossible. The oxygen question also matters: $16t$ requires an assumption that the symmetry of Cu$_2$O does not guarantee.

**The model**

Take an infinite perfect crystal, one orbital per copper site, orbitals on different sites orthogonal, and the same hopping to every nearest neighbour. With $c_i$ the amplitude on site $i$ and $E_0$ the site energy,

$$E\,c_i = E_0c_i + t\sum_{j\ \text{next to}\ i} c_j .$$

I take $t>0$ with a plus sign in front, so that the in-phase state is the top of the band. The opposite sign turns the band upside down about $E_0$ and leaves its width alone, but it changes which states lie at the top. That opposite sign is the usual one for direct hopping between s orbitals, where the in-phase combination is the bonding, lower one. The plus sign arises from hopping through a lower-lying s-like level on a shared oxygen, as shown below. That is a model route only: through oxygen p orbitals the sign in Cu$_2$O comes out negative, and in the delafossite layer neighbouring copper atoms share no oxygen. The plus sign is therefore a convention here, not a property of either material. Inserting the Bloch wave $c_i=e^{i\mathbf k\cdot\mathbf R_i}$ and dividing by $c_i$ gives

$$E(\mathbf k)=E_0+tA(\mathbf k),\qquad A(\mathbf k)=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R},$$

where $\mathbf R$ runs over the vectors to the nearest neighbours. The width is $t(A_{\max}-A_{\min})$.

**The fcc band**

Let $a$ be the cubic cell edge. The 12 vectors are $\frac a2(\pm1,\pm1,0)$, $\frac a2(\pm1,0,\pm1)$ and $\frac a2(0,\pm1,\pm1)$. The first four contribute

$$\left(e^{ik_xa/2}+e^{-ik_xa/2}\right)\left(e^{ik_ya/2}+e^{-ik_ya/2}\right)=4c_xc_y,\qquad c_x=\cos\frac{k_xa}{2},$$

with $c_y$ and $c_z$ defined likewise. The other two groups follow by exchanging axes, so

$$A=4(c_xc_y+c_yc_z+c_zc_x).$$

*Top.* A sum of 12 phase factors cannot exceed 12, and $\mathbf k=0$ reaches 12.

*Bottom.* The nearest-neighbour bonds of an fcc lattice form regular tetrahedra, whose centres lie at $\frac a4(\pm1,\pm1,\pm1)$ from each site. Each site therefore belongs to 8 tetrahedra. Each bond belongs to 2: the bond along $\frac a2(1,1,0)$, for example, is shared by those centred at $\frac a4(1,1,1)$ and $\frac a4(1,1,-1)$.

Add the four amplitudes of each tetrahedron, square the modulus, and sum over all tetrahedra. Every site term appears 8 times and every bond term twice:

$$0\le\sum_{\text{tetrahedra}}\Big|\sum_{i=1}^{4}c_i\Big|^2
=8\sum_i|c_i|^2+2\sum_{\text{bonds}}(c_i^*c_j+c_j^*c_i).$$

For a Bloch wave the last sum over bonds equals $A(\mathbf k)\sum_i|c_i|^2$. Hence $8+2A\ge0$, or $A\ge-4$.

The bound is reached. On the line $\mathbf k=\frac{2\pi}{a}(1,w,0)$ we have $c_x=-1$, $c_z=1$ and $c_y=\cos\pi w$, so

$$A=4(-c_y+c_y-1)=-4$$

for every $w$. The bottom is thus a whole line of states, and

$$W_{\text{fcc}}=t\,[12-(-4)]=16t .$$

**The triangular layer**

Let $d$ be the Cu–Cu distance, $\mathbf a_1=d(1,0)$ and $\mathbf a_2=d(\frac12,\frac{\sqrt3}{2})$. The six neighbours are $\pm\mathbf a_1$, $\pm\mathbf a_2$ and $\pm(\mathbf a_1-\mathbf a_2)$, so

$$A=2\left[\cos\mathbf k\cdot\mathbf a_1+\cos\mathbf k\cdot\mathbf a_2+\cos\mathbf k\cdot(\mathbf a_1-\mathbf a_2)\right].$$

The top is 6, at $\mathbf k=0$. Each site belongs to 6 triangles and each bond to 2, so the same argument gives $6+2A\ge0$, or $A\ge-3$. At the zone corner $\mathbf k=(4\pi/3d,\,0)$ the three arguments are $4\pi/3$, $2\pi/3$ and $2\pi/3$. Each cosine is $-\frac12$, and $A=-3$. Therefore

$$W_{\text{layer}}=t\,[6-(-3)]=9t .$$

**What went wrong with $24t$ and $12t$**

Suppose a lattice splits into two groups of sites such that every bond joins one group to the other. Reversing the sign of the wave on one group then turns $A$ into $-A$. With $z$ neighbours the band runs from $-zt$ to $zt$, and your rule $2zt$ holds. A triangle forbids such a split, because two of its three corners must fall in the same group.

The bounds above show what replaces the rule. At the bottom of the band the amplitudes in each $n$-site unit add to zero, with $n=4$ for the tetrahedron and $n=3$ for the triangle. A Bloch wave has $|c_i|=1$, so

$$0=\Big|\sum_{i=1}^n c_i\Big|^2=n+\sum_{i\ne j}c_i^*c_j .$$

There are $n(n-1)$ ordered pairs, so the average of $c_i^*c_j$ over them is $-1/(n-1)$, where full alternation would give $-1$. Averaging over all bonds, $A_{\min}=-z/(n-1)$, and

$$W=zt\left(1+\frac1{n-1}\right)=zt\,\frac{n}{n-1}.$$

This gives $12\times\frac43=16$ and $6\times\frac32=9$. The formula is not general: it needs every bond to lie in the same number of units, and a Bloch wave that sums to zero on all units at once. Triangular layers stacked directly above one another ($z=8$, $n=3$) have width $13t$, not $12t$, and using the triangles of the fcc lattice instead of its tetrahedra would give $18t$. The fcc lattice has twice as many neighbours, but its lower edge is cut back more strongly. The ratio is $16/9\approx1.78$ instead of 2.

**Where the oxygen enters**

The copper sites alone form an fcc lattice with one site per primitive cell. The crystal including oxygen is simple cubic, with four copper atoms per cell, so there are four bands in a smaller zone. At $\mathbf k=0$ of that zone, each copper has four neighbours of each of the three other kinds. The $4\times4$ matrix for $A$ has 0 on the diagonal and 4 elsewhere, with eigenvalues $12,-4,-4,-4$. Both edges are still there, so this folding does not change $16t$.

Unequal hopping does change it. Oxygen sits at the corners and the centre of the cube. Each oxygen has four copper neighbours, and each copper lies midway between two oxygens. A copper atom therefore shares an oxygen with $2\times3=6$ of its copper neighbours. The other 6 are equally far away but share no oxygen with it. No symmetry makes these hoppings equal, so call them $t_1$ (shared oxygen) and $t_2$ (none), and split $A=A_1+A_2$ accordingly. These are now operators acting on the amplitudes, and a bound on an operator means a bound on its eigenvalues.

Sum $|\sum c_i|^2$ over only those tetrahedra that have an oxygen at the centre. Each site is in 2 of them and each oxygen-sharing bond in 1, so $2+A_1\ge0$. For $0\le t_2\le t_1$ write

$$t_1A_1+t_2A_2=t_2A+(t_1-t_2)A_1\ \ge\ -4t_2-2(t_1-t_2)=-2(t_1+t_2).$$

This proof uses $t_2\le t_1$, because the bound on $A_1$ is multiplied by $t_1-t_2$. The top is at most $6t_1+6t_2$, the sum of all hoppings from one site.

Both limits are reached at $\mathbf k=0$ of the simple cubic zone. Of the four neighbours of each kind, two share an oxygen with the central atom and two do not. The off-diagonal elements are then all $2(t_1+t_2)$, and the eigenvalues are $6(t_1+t_2)$ once and $-2(t_1+t_2)$ three times. Hence

$$W=8(t_1+t_2),\qquad 0\le t_2\le t_1 .$$

The exercise assumes $t_1=t_2=t$, which restores $16t$. If only the oxygen-sharing hopping survives, the width is $8t_1$, less than the $9t$ of a layer with $t=t_1$. The order reverses where $8(t_1+t_2)=9t_1$, at $t_2=t_1/8$. This pairing is a choice, not a structural match: in CuAlO$_2$ each oxygen is bonded to one copper and three aluminium atoms, so neighbours in the layer share no oxygen and their hopping is of the $t_2$ kind. With a layer hopping equal to $t_2$, the ratio $8(t_1+t_2)/9t_2$ is at least $16/9$ for $0<t_2\le t_1$, and the order never reverses.

The range of $t_2$ can be widened but not removed. The oxygen-sharing bonds link the copper atoms into two separate interpenetrating networks, and every $t_2$ bond joins one network to the other. Reversing the sign of the wave on one network therefore turns $t_2$ into $-t_2$ without changing the spectrum, and it turns the top state into one of energy $6t_1-6t_2$. That state drops below $-2(t_1+t_2)$ once $t_2>2t_1$. Numerically the formula holds up to $t_2=2t_1$, and beyond it the width is $12t_2$. For $t_2=3t_1$, diagonalizing a periodic cluster of 256 copper atoms gives a width of $36t_1$, whereas the formula would give $32t_1$.

**Numbers**

Take $t=0.25$ eV in both structures, a round model value. The lengths are also model inputs, of the size found in Cu$_2$O and CuAlO$_2$: $a=0.427$ nm, hence $d=a/\sqrt2=0.302$ nm, and $d=0.286$ nm in the layer. With energies measured from $E_0$:

- fcc: from $-4t=-1.00$ eV to $12t=3.00$ eV, width $4.00$ eV.
- layer: from $-3t=-0.75$ eV to $6t=1.50$ eV, width $2.25$ eV.

For a p-type material one also wants the hole mass at the band top. Near $\mathbf k=0$, $\cos\mathbf k\cdot\mathbf R\approx1-\frac12(\mathbf k\cdot\mathbf R)^2$. By symmetry the average of $(\mathbf k\cdot\mathbf R)^2$ over the neighbours is $k^2d^2/3$ in the fcc lattice and $k^2d^2/2$ in the layer. Thus

$$A_{\text{fcc}}\approx12-2d^2k^2,\qquad A_{\text{layer}}\approx6-\tfrac32d^2k^2 .$$

Setting the energy drop equal to $\hbar^2k^2/2m$ gives

$$m_{\text{fcc}}=\frac{\hbar^2}{4td^2},\qquad m_{\text{layer}}=\frac{\hbar^2}{3td^2}.$$

With $\hbar^2/m_e=0.0762$ eV nm$^2$ these are $0.84\,m_e$ and $1.24\,m_e$. Unlike the widths, these masses depend on the sign chosen for the hopping. With the opposite sign the top of the fcc band is the line $\frac{2\pi}{a}(1,w,0)$, flat along its length, and the top of the layer band is the zone corner, with mass $2\hbar^2/(3td^2)=2.48\,m_e$. The width ratio is therefore not the mass ratio: the mass depends on the curvature at one edge, the width on both edges. At 300 K, $k_BT=0.026$ eV is about 1% of the layer width, so a dilute gas of holes stays near the top of the band, where the mass is the relevant quantity.

**How much do the neglected effects matter?**

*Unequal hopping in Cu$_2$O.* Keeping $t_1=0.25$ eV, the width is 3.00 eV for $t_2=t_1/2$ and 2.00 eV for $t_2=0$, instead of 4.00 eV. The mass at the top becomes $\hbar^2/[2(t_1+t_2)d^2]$, that is $1.11\,m_e$ and $1.67\,m_e$ instead of $0.84\,m_e$. At $t_2=0$ the two networks decouple and the state of energy $6t_1-6t_2$ becomes a second, equally high maximum. The mass at $\mathbf k=0$ exceeds the layer value $1.24\,m_e$ once $t_2$ falls below about $0.35\,t_1$, so the order of the masses also depends on $t_2/t_1$.

*An explicit oxygen level.* Replacing oxygen by a constant $t_1$ is itself an approximation. Put one s-like orbital on each oxygen, at energy $\Delta$ below copper, with Cu–O hopping $V$ and no direct Cu–Cu hopping. With $o_v$ the oxygen amplitudes and $E$ measured from the copper level,

$$E\,c_i=V\sum_{v\ \text{next to}\ i}o_v,\qquad (E+\Delta)\,o_v=V\sum_{i\ \text{next to}\ v}c_i .$$

Multiply the first equation by $E+\Delta$ and insert the second. Going from copper to oxygen and back returns to the same atom in 2 ways and reaches each oxygen-sharing neighbour in 1 way, so

$$E(E+\Delta)=V^2\lambda,\qquad \lambda=2+A_1,\qquad 0\le\lambda\le8 .$$

The copper-like root is $E=-\Delta/2+\sqrt{\Delta^2/4+V^2\lambda}$. When $4V^2\lambda\ll\Delta^2$ it becomes $V^2\lambda/\Delta$, which is a hopping $t_1=V^2/\Delta$ plus a constant shift $2t_1$.

Now take $\Delta=3.0$ eV and choose $V=0.866$ eV, so that $V^2/\Delta=0.25$ eV. The lower edge, $\lambda=0$, is at $E=0$. The upper edge, $\lambda=8$, is at $-1.5+\sqrt{2.25+6.00}=1.37$ eV. The width is 1.37 eV, about 31% below the 2.00 eV found with constant $t_1$ and $t_2=0$. The expansion fails here because it is a series in $4V^2\lambda/\Delta^2$, which reaches $24/9\approx2.7$, and the series diverges above 1. At the top $dE/d\lambda=V^2/(2E+\Delta)=0.13$ eV instead of 0.25 eV, so the mass there rises from $1.67\,m_e$ to $3.2\,m_e$.

The s-like oxygen orbital is itself a toy, since the oxygen level a few eV below copper is 2p. With three p orbitals per oxygen and hopping $V$ along each Cu–O bond, the path Cu–O–Cu carries the factor $\cos109.5^\circ=-\frac13$. Then $\lambda=2-A_1/3$ runs from 0 to $8/3$ and $t_1=-V^2/3\Delta$ is negative. The in-phase state is the bottom of the band, and for the same $V$ and $\Delta$ the width is $-1.5+\sqrt{2.25+2.00}=0.56$ eV. The top, $\lambda=8/3$, belongs to $A_1=-2$, where the amplitudes add to zero around every oxygen. That is two conditions on four copper amplitudes per cell, so two bands are completely flat there. Without direct Cu–Cu hopping holes in these two bands have no finite mass. A third band touches them at $\mathbf k=0$ and curves downward from there, with a hole mass of about $7\,m_e$.

*Different distances.* The same $t$ was used at 0.302 and 0.286 nm. If $t$ stays at 0.25 eV in Cu$_2$O and varies as $1/d^2$, the layer value is 1.11 times that in Cu$_2$O and the layer width becomes 2.51 eV. A steeper trial law, $1/d^5$, gives a factor 1.31 and 2.95 eV.

*Second neighbours.* Give them a hopping $t'=0.05t$. In the fcc lattice the top rises by $6t'$. On the line of lowest states the added energy is $2t'(2+\cos2\pi w)$, which is least, $2t'$, at $w=\frac12$. The width becomes $16t+4t'=16.2t$. This form holds for $0\le t'\le t/2$: for $t'=-0.05t$ the lowest point of the line is $w=0$, it shifts by $6t'$ like the top, and the width stays $16t$. In the layer both the top and the zone-corner state rise by $6t'$, and the width stays $9t$. A numerical search over all $\mathbf k$ confirms that these points remain the band edges for this $t'$.

*Hopping between delafossite layers.* Let each copper have three neighbours in the layer above and three below, with hopping $rt$. Let $f$ be the sum of the three in-plane phase factors. Its square contains 3 diagonal terms and 6 cross terms, which are the six neighbour phases of the layer, so $|f|^2=3+A$. With $u=|f|$, which runs from 0 to 3, the band function becomes

$$A+2ru\cos\theta=u^2-3+2ru\cos\theta,$$

where $\theta$ can take any value through $k_z$. The maximum, at $u=3$ and $\cos\theta=1$, is $6+6r$. The minimum, at $u=r$ and $\cos\theta=-1$, is $-3-r^2$. The width is therefore $(9+6r+r^2)t=(3+r)^2t$, for $0\le r\le3$. For $r=0.05$ this is $9.30t=2.33$ eV, a small change.

The effect on transport is larger. A single layer gives no motion across the layers at all. With $r=0.05$ and a model layer spacing $h=0.565$ nm, the energy along $k_z$ near the top contains $6rt\cos k_zh$, and the mass across the layers is $\hbar^2/(6rth^2)=3.2\,m_e$, against about $1.2\,m_e$ within them. This is the mass at the very top. The dispersion along $k_z$ spans only $12rt=0.15$ eV, about $6k_BT$ at 300 K, so the parabola is a rough guide there: the thermally averaged inverse mass corresponds to about $4.0\,m_e$.

**What this says about the real oxides**

The lattice lengths are of realistic size, but $t$ was chosen and not fitted, so 4.00 and 2.25 eV are not predictions of measured valence-band widths. The most serious simplification is the single s-like orbital: the real upper valence bands are built from Cu 3d and O 2p orbitals, whose hopping depends on direction. That can change the widths, the masses and even the position of the band top, so the maximum at $\mathbf k=0$ should not be carried over to a real delafossite. For Cu$_2$O, the variations tried in the previous section already move the width between 0.56 and 4.05 eV, and these are examples, not bounds: $t_2=3t_1$ with $t_1=0.25$ eV would give 9 eV. Real films also contain defects and grain boundaries, which break the perfect-crystal assumption. Their effect on hole mobility is not estimated here, and a mobility cannot be read from a bandwidth.

The part you can keep is the comparison at fixed, equal hopping: $16t$ against $9t$ follows from how the copper sites are connected. Whether the real Cu$_2$O has the wider band depends also on $t_2/t_1$, on how $t$ differs between the two structures, and on the copper and oxygen orbitals that this model leaves out.

Numbers in the example were calculated in double precision.
